## Appendix: Analytic derivative of Cholesky-decomposed integrals

### 1. Premises and notation

Atomic units are used. The basis functions $\chi_\mu$ are real Gaussians attached to the nuclei, $x$ is a nuclear coordinate, and a superscript $x$ denotes the derivative with respect to it. Each of the $n$ distinct products $\rho_p=\chi_\mu\chi_\nu$ ($\mu\ge\nu$) carries a compound index $p$. The two-electron integrals form the $n\times n$ matrix

$$M_{pq}=(\rho_p|\rho_q)=(\mu\nu|\lambda\sigma),\qquad (f|g)=\iint\frac{f(\mathbf r)\,g(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r'. \tag{1}$$

The Coulomb kernel has a positive Fourier transform. Hence $(f|g)$ is an inner product, with norm $\lVert f\rVert=(f|f)^{1/2}$, and $M$ is a symmetric positive semidefinite Gram matrix. Gaussians depend smoothly on their centres, so

$$M^x_{pq}=(\rho_p^x|\rho_q)+(\rho_p|\rho_q^x),\qquad \rho_p^x=\chi_\mu^x\chi_\nu+\chi_\mu\chi_\nu^x. \tag{2}$$

The pivoted Cholesky decomposition with threshold $\tau>0$ starts from $\Delta^{(0)}=M$. In step $k$ the pivot $P_k$ is the index of the largest diagonal element $d_k$ of $\Delta^{(k-1)}$. If $d_k\le\tau$ the procedure stops. Otherwise it sets

$$L_{pk}=\frac{\Delta^{(k-1)}_{pP_k}}{\sqrt{d_k}},\qquad \Delta^{(k)}_{pq}=\Delta^{(k-1)}_{pq}-L_{pk}L_{qk}. \tag{3}$$

After $K\ge1$ completed steps, the decomposed integrals are $\tilde M=LL^{\mathsf T}$ and the residual is $\Delta=\Delta^{(K)}=M-\tilde M$. Capital indices $P,Q$ run over the pivots.

### 2. The decomposition is a Coulomb-metric fit

Let $r_p^{(k)}$ be the part of $\rho_p$ orthogonal to the first $k$ pivot products. We show by induction that $\Delta^{(k)}_{pq}=(r_p^{(k)}|r_q^{(k)})$. For $k=0$ this is Eq. (1). If it holds for $k-1$, then

$$u_k=r^{(k-1)}_{P_k}/\sqrt{d_k}$$

has unit norm, is orthogonal to the earlier pivot products, and together with them spans the first $k$. Equation (3) gives $L_{pk}=(r_p^{(k-1)}|u_k)$. Removing this component leaves $r_p^{(k)}=r_p^{(k-1)}-L_{pk}u_k$, and therefore

$$(r_p^{(k)}|r_q^{(k)})=\Delta^{(k-1)}_{pq}-2L_{pk}L_{qk}+L_{pk}L_{qk}=\Delta^{(k)}_{pq},$$

which completes the induction. A pivot product has zero remainder from its own step onward, so it is not selected twice and $K\le n$.

Define the pivot rows and the pivot block of $M$,

$$B_{Pq}=(\rho_P|\rho_q),\qquad V_{PQ}=(\rho_P|\rho_Q).$$

Since $\rho_{P_j}=\sum_{k\le j}L_{P_jk}u_k$ with orthonormal $u_k$, the matrix $V$ is the product of a triangular matrix with diagonal elements $\sqrt{d_k}$ and its transpose. Thus $\det V=\prod_k d_k>\tau^K$, and $V$ is invertible.

The difference between $\rho_p$ and its final remainder $r_p=r_p^{(K)}$ lies in the span of the pivot products, so

$$r_p=\rho_p-\sum_P Z_{Pp}\,\rho_P \tag{4}$$

with some coefficients $Z_{Pp}$. The orthogonality conditions $(\rho_Q|r_p)=0$ determine them:

$$VZ=B,\qquad Z=V^{-1}B. \tag{5}$$

These are the normal equations for minimising $\lVert r_p\rVert^2$, that is, for fitting $\rho_p$ by the pivot products in the Coulomb metric. By the same orthogonality, $\Delta_{pq}=(r_p|r_q)=(\rho_p|r_q)=M_{pq}-\sum_P B_{Pp}Z_{Pq}$. Hence

$$\tilde M=LL^{\mathsf T}=B^{\mathsf T}Z=B^{\mathsf T}V^{-1}B. \tag{6}$$

A permutation of the pivots leaves Eq. (6) unchanged, so $\tilde M$ depends on the set of pivots and not on their order.

### 3. The residual

For a pivot column, Eq. (5) gives $Z_{PQ}=\delta_{PQ}$, so $r_Q=0$ and the residual vanishes on pivot rows and columns. For the other elements, the stopping rule gives $\lVert r_p\rVert^2=\Delta_{pp}\le\tau$. With the Cauchy–Schwarz inequality,

$$\Delta_{Pq}=0,\qquad |\Delta_{pq}|\le\sqrt{\Delta_{pp}\Delta_{qq}}\le\tau. \tag{7}$$

The element of $\Delta$ with the largest magnitude is therefore found on the diagonal.

### 4. Derivative at fixed pivots

Suppose that at the geometry of interest each pivot is a strict maximum and that no $d_k$, including the one at which the procedure stops, equals $\tau$. The pivots are then fixed by finitely many strict inequalities between continuous functions of $x$, and they stay the same in a neighbourhood of that geometry. There $B$, $V$ and $Z$ are differentiable. The same is true for a pivot set held fixed by prescription, as long as $V$ remains invertible.

Differentiating $VZ=B$ gives

$$Z^x=V^{-1}\left(B^x-V^xZ\right). \tag{8}$$

Differentiating Eq. (6) gives $\tilde M^x=(B^x)^{\mathsf T}Z+B^{\mathsf T}Z^x$. We insert Eq. (8) and use $B^{\mathsf T}V^{-1}=Z^{\mathsf T}$, which follows from the symmetry of $V$:

$$\tilde M^x=(B^x)^{\mathsf T}Z+Z^{\mathsf T}B^x-Z^{\mathsf T}V^xZ. \tag{9}$$

In basis-function indices, with $P$ standing for the product $\rho_P$, the result is

$$\boxed{\begin{aligned}\widetilde{(\mu\nu|\lambda\sigma)}^{\,x}={}&\sum_P(\mu\nu|P)^x\,Z_{P,\lambda\sigma}+\sum_P Z_{P,\mu\nu}\,(P|\lambda\sigma)^x\\&-\sum_{PQ}Z_{P,\mu\nu}\,(P|Q)^x\,Z_{Q,\lambda\sigma}.\end{aligned}} \tag{10}$$

Neither $Z^x$ nor a derivative of the Cholesky vectors appears. Each derivative integral on the right is an element of Eq. (2). Fixing the pivots fixes their index pairs, while the two basis functions in each pivot product move with their nuclei and must be differentiated.

Now consider a two-electron energy $E_2=\tfrac12\sum_{pq}\Gamma_{pq}\tilde M_{pq}$ with symmetric weights $\Gamma$. At fixed $\Gamma$ the first two terms of Eq. (9) contribute equally, so

$$E_2^x=\sum_{Pq}(Z\Gamma)_{Pq}\,B^x_{Pq}-\frac12\sum_{PQ}(Z\Gamma Z^{\mathsf T})_{PQ}\,V^x_{PQ}. \tag{11}$$

In closed-shell Hartree–Fock theory with total density matrix $D$, the weight $\Gamma_{pq}$ is the sum of $D_{\mu\nu}D_{\lambda\sigma}-\tfrac12D_{\mu\lambda}D_{\nu\sigma}$ over the distinct orderings of the pairs $p$ and $q$. Let the orbitals make the energy built from $\tilde M$ stationary under the orthonormality constraints. The gradient then equals the partial derivative of the Lagrangian at fixed orbital coefficients and multipliers, and Eq. (11) is its two-electron part.

### 5. Error of the derivative

Equation (9) differs from $M^x$ by $\Delta^x=M^x-\tilde M^x$. To bound this difference, differentiate Eq. (4):

$$r_p^x=s_p-\sum_P Z^x_{Pp}\,\rho_P,\qquad s_p=\rho_p^x-\sum_P Z_{Pp}\,\rho_P^x.$$

In the derivative of $\Delta_{pq}=(r_p|r_q)$ the terms containing $Z^x$ drop out, because $(\rho_P|r_q)=0$. This leaves

$$\Delta^x_{pq}=(s_p|r_q)+(r_p|s_q). \tag{12}$$

For a pivot both $r_P$ and $s_P$ vanish, so $\Delta^x_{Pq}=0$: Eq. (10) reproduces the undecomposed derivative integrals on pivot rows and columns. For the other elements, at any geometry where Eq. (7) holds, the Cauchy–Schwarz inequality gives

$$|\Delta^x_{pq}|\le\sqrt\tau\,\left(\lVert s_p\rVert+\lVert s_q\rVert\right). \tag{13}$$

The bound contains $\sqrt\tau$ because each term of Eq. (12) has one factor $r$, whose norm the stopping rule controls, and one factor $s$, which that rule does not test. At the same $\Gamma$, the error of Eq. (11) is consequently at most $\sqrt\tau\sum_{pq}|\Gamma_{pq}|\,\lVert s_p\rVert$.

### 6. Changes of the pivot set

Let the procedure select one pivot set just below a geometry $x_0$ and another just above it. On each side $\det V>\tau^K$, so the one-sided limits of $\tilde M$ and $\tilde M^x$ exist. Mark them by $-$ and $+$. Since $M$ is continuous, $\tilde M^+-\tilde M^-=\Delta^--\Delta^+$, and Eq. (7) applies to both residuals:

$$|\tilde M^+_{pq}-\tilde M^-_{pq}|\le2\tau. \tag{14}$$

On the diagonal both residuals lie between $0$ and $\tau$, so the jump is at most $\tau$. At fixed $\Gamma$ the jump of $E_2$ is at most $\tau\sum_{pq}|\Gamma_{pq}|$. Since $M^x$ is also continuous, the jump of $\tilde M^x_{pq}$ is bounded by the sum of the right-hand sides of Eq. (13) for the two sets.

A two-dimensional Gram matrix shows that the square root cannot be removed. Take fixed orthonormal vectors $v_1,v_2$, a threshold $\tau<1$, and

$$\rho_1=2v_1,\qquad \rho_2=v_1+xv_2.$$

For $0\le x\le\sqrt\tau$ the single pivot is $\rho_1$. Then $r_2=xv_2$, $s_2=v_2$ and $\Delta_{22}=x^2$. As $x$ rises to $\sqrt\tau$, the derivative $\Delta^x_{22}$ reaches $2\sqrt\tau$, which is equality in Eq. (13). Beyond that point $\rho_2$ becomes a pivot too and the residual vanishes. The element $\tilde M_{22}$ therefore jumps by $\tau$, whereas its slope jumps by $2\sqrt\tau$.

### 7. Illustration: a model LiH molecule

Place Li at the origin and H at an assumed distance $R$ = 3.0 bohr, and take $x=R$. The assumed basis consists of six normalised s Gaussians with exponents $\alpha\beta^{-j}$ and ratio $\beta$ = 5.0. On Li, $\alpha$ = 10.0 bohr⁻² and $j=0,\dots,3$. On H, $\alpha$ = 1.0 bohr⁻² and $j=0,1$. This gives $n=21$ products, and the results below belong to this model.

Let the two factors of $\rho_p$ have exponents $a,b$ and positions $\eta_aR,\eta_bR$, with $\eta=0$ for Li and $\eta=1$ for H. By the Gaussian product theorem, $\rho_p$ is a Gaussian of exponent $\gamma_p=a+b$, centred at $c_pR$ and carrying the charge $S_p$, where

$$c_p=\frac{a\eta_a+b\eta_b}{\gamma_p},\qquad S_p=\left(\frac{2\sqrt{ab}}{\gamma_p}\right)^{3/2}e^{-\kappa_pR^2},\qquad \kappa_p=\frac{ab}{\gamma_p}(\eta_a-\eta_b)^2.$$

With $\omega=\gamma_p\gamma_q/(\gamma_p+\gamma_q)$ and $\ell=|c_p-c_q|R$, the Coulomb energy of two such charges is

$$M_{pq}=S_pS_q\,\frac{\operatorname{erf}(\sqrt\omega\,\ell)}{\ell}, \tag{15}$$

where the quotient takes its limit $2\sqrt{\omega/\pi}$ at $\ell=0$. Using $S_p^x=-2\kappa_pRS_p$ and $\ell^x=\ell/R$, we obtain

$$M^x_{pq}=-2(\kappa_p+\kappa_q)R\,M_{pq}+\frac1R\left(2S_pS_q\sqrt{\frac\omega\pi}\,e^{-\omega\ell^2}-M_{pq}\right). \tag{16}$$

The matrix (15) is decomposed by Eq. (3), and Eq. (9) is evaluated with the elements (16). Errors are measured by the Frobenius norm $\lVert\cdot\rVert_F$ of the $21\times21$ matrices. The undecomposed derivative has $\lVert M^x\rVert_F$ = 1.03 hartree/bohr.

| Quantity | $\tau$ = 1 × 10⁻⁴ hartree | $\tau$ = 1 × 10⁻⁸ hartree |
|---|---|---|
| Number of pivots $K$ | 14 | 19 |
| $\max_p\Delta_{pp}$ (hartree) | 3.4 × 10⁻⁵ | 7.1 × 10⁻¹⁰ |
| $\lVert\Delta\rVert_F$ (hartree) | 3.6 × 10⁻⁵ | 7.1 × 10⁻¹⁰ |
| $\lVert\Delta^x\rVert_F$ (hartree/bohr) | 2.1 × 10⁻⁵ | 6.8 × 10⁻⁹ |

For an independent check, the pivots of the looser threshold are kept and Eq. (5) is solved again at $R\pm h$, with $h$ = 0.001 bohr. The central difference of the residuals $(r_p|r_q)$ agrees with $M^x-\tilde M^x$ from Eq. (9) to a relative deviation of 2 × 10⁻⁶ in the Frobenius norm.

At both thresholds the largest residual lies below $\tau$, as Eq. (7) requires. Tightening the threshold reduces the norm of the integral error by a factor of 5.0 × 10⁴ and that of the derivative error by a factor of 3000.